**Dynamical quadrupoles and electron-phonon interpolation in a silicon-like crystal**

When Born charges vanish, the macroscopic coupling of an electron to a displaced atom tends to KσQ q̂_β q̂_γ, a finite value that depends on the direction of the phonon wavevector q. Here Q is the dynamical quadrupole, σ = ±1 labels the two atoms, K = e²/(ε₀εΩ), ε is the dielectric constant, Ω is the cell volume, and β and γ are the two Cartesian axes other than the displacement axis. The program displaces the charges of a bond-charge model and asserts that the Born charges vanish, that the quadrupole has its closed form, and that the small-q limit and the 1/R³ tail follow from it. It also asserts the valley selection rule, the linear fall of the interband overlap, and the acoustic strain terms. On an 8×8×8 mesh at q = 1.04 nm⁻¹, plain interpolation keeps 7% of the directly summed squared optical coupling, while subtracting and restoring the quadrupole term gives 99.7%. For acoustic modes the rms error falls from 1.13 to 0.58 eV per unit strain; these two values are printed, not asserted. The model is not a first-principles calculation of silicon, and it omits intervalley scattering.

## Check in Python

```python
"""
Result under test: in a diamond-structure crystal with zero Born charges, the
macroscopic electron coupling to a displaced atom has the small-q limit
    v = K * sigma * Q * qhat_b * qhat_c     (a, b, c all different),
with K = e^2/(eps0*eps*cell volume), Q the dynamical quadrupole and sigma = +1, -1
on the two atoms. The limit depends on direction, so plain Fourier interpolation
fails near q = 0; subtracting the quadrupole term first cures this.

Model: ions +4, bond charges -2 at bond midpoints; a stretched bond passes charge
equally to its two end atoms. Lengths in nm, energies in eV, charges in e.
Atomic displacements follow u_atom * exp(i q.(R + tau_atom)).
"""
import itertools
import numpy as np
from scipy import constants as sc

# ---------- rough, round, silicon-like parameters ----------
a = 0.543              # cubic lattice constant, nm
eps = 12.0             # clamped-ion dielectric constant
ion = 4.0              # ion charge, e
beta = 65.0            # charge leaving a bond per unit stretch, e/nm
cloud_width = 0.05     # Gaussian width of each charge, nm
lobe_width = 0.10      # Gaussian width of each orbital lobe, nm
lr_width = 0.10        # Gaussian cutoff length of the subtracted term, nm
mass = 0.3             # carrier mass, electron masses
phonon = 0.060         # optical phonon energy, eV
atom_mass = 28.0       # atomic mass units
T = 300.0              # K
zeta = 0.5             # internal-strain parameter
Xi_ref = 9.0           # rough acoustic deformation potential, eV
carriers = 1e17        # free carriers per cm^3, for the screening estimate

e2_eps0 = sc.e / sc.epsilon_0 * 1e9                  # e^2/eps0 in eV nm
cell = a / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]], float)
recip = 2 * np.pi * np.linalg.inv(cell).T
volume = abs(np.linalg.det(cell))
K = e2_eps0 / (volume * eps)                         # eV/nm^2
bonds = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)
d = a * np.sqrt(3) / 4
tau = np.array([[0, 0, 0], [a / 4, a / 4, a / 4]])
signs = (1, -1)
h = 1e-4                                             # displacement step, nm


def cloud(sigma, u):
    """Charges and positions that change when the atom at the origin moves by u."""
    ends = sigma * d * bonds
    gain = beta * (np.linalg.norm(ends - u, axis=1) - d)
    charges = np.concatenate([[ion - gain.sum() / 2], -ion / 2 + gain, -gain / 2])
    places = np.vstack([u[None, :], (ends + u) / 2, ends])
    return charges, places


def displaced(sigma, axis):
    """Yield weighted charges whose sum is the derivative with displacement."""
    for s in (1, -1):
        charges, places = cloud(sigma, s * h * np.eye(3)[axis])
        for c, r in zip(charges, places):
            yield s * c / (2 * h), r


def charge_wave(sigma, axis, Q):
    total = np.zeros(Q.shape[:-1], complex)
    for c, r in displaced(sigma, axis):
        total += c * np.exp(-1j * (Q @ r))
    return total


def macro_coupling(sigma, axis, Q):
    """Electron energy per displacement in the plane wave Q, eV/nm."""
    Q2 = np.sum(Q**2, axis=-1)
    safe = np.where(Q2 > 1e-12, Q2, np.inf)          # zero-field rule at Q = 0
    return -K * charge_wave(sigma, axis, Q) / safe * np.exp(-Q2 * cloud_width**2 / 2)


# ---------- moments from the definition ----------
born = np.zeros((2, 3, 3))
quad = np.zeros((2, 3, 3, 3))
for k, sg in enumerate(signs):
    for ax in range(3):
        for c, r in displaced(sg, ax):
            born[k, ax] += c * r
            quad[k, ax] += c * np.outer(r, r)
perm = np.zeros((3, 3, 3))
for p in itertools.permutations(range(3)):
    perm[p] = 1.0
Qd = beta * d**2 / (3 * np.sqrt(3))                  # closed form, e nm
assert np.abs(born).max() < 1e-8
for k, sg in enumerate(signs):
    assert np.allclose(quad[k], sg * Qd * perm, atol=1e-5 * Qd)


def off_axis(v):
    """Products (yz, zx, xy) of a set of vectors."""
    return np.stack([v[..., 1] * v[..., 2], v[..., 2] * v[..., 0],
                     v[..., 0] * v[..., 1]], axis=-1)


# ---------- directions for angular averages ----------
x, wx = np.polynomial.legendre.leggauss(8)
phi = (np.arange(16) + 0.5) * 2 * np.pi / 16
ct, ph = np.meshgrid(x, phi, indexing="ij")
st = np.sqrt(1 - ct**2)
dirs = np.stack([st * np.cos(ph), st * np.sin(ph), ct], axis=-1).reshape(-1, 3)
weight = np.repeat(wx, 16) / 32

# ---------- direction-dependent limit at small q ----------
small = 0.01                                         # 1/nm
for k, sg in enumerate(signs):
    for ax in range(3):
        direct = macro_coupling(sg, ax, small * dirs).real
        assert np.allclose(direct, K * sg * Qd * off_axis(dirs)[:, ax],
                           atol=1e-4 * K * Qd)

# ---------- real-space tail of one displaced atom ----------
coul = e2_eps0 / (4 * np.pi * eps)


def tail(R):
    """Even part of the potential energy at distance R along [111], x displacement."""
    out = 0.0
    for s in (1, -1):
        point = s * R * np.ones(3) / np.sqrt(3)
        out += sum(-coul * c / np.linalg.norm(point - r) for c, r in displaced(1, 0))
    return out / 2


tail10, tail20 = tail(10.0), tail(20.0)
tail_formula = -1.5 * coul * (2 * Qd / 3) / 10.0**3
assert abs(tail10 / tail_formula - 1) < 0.01
assert abs(tail10 / tail20 - 8) < 0.08

# ---------- selection rule for a valley on a cubic axis ----------
average, order = np.zeros((3, 3)), 0
for p in itertools.permutations(range(3)):
    for s in itertools.product((1, -1), repeat=3):
        R = np.eye(3)[list(p)] * np.array(s)[:, None]
        if np.allclose(R @ [1, 0, 0], [1, 0, 0]):
            keeps = all(np.min(np.linalg.norm(bonds - R @ b, axis=1)) < 1e-9
                        for b in bonds)
            average += R if keeps else -R            # swapped atoms reverse the mode
            order += 1
assert order == 8 and np.abs(average).max() < 1e-12


# ---------- interband overlap falls as q ----------
def bands(k):
    f = np.exp(1j * d * bonds @ k).sum()
    return np.linalg.eigh(np.array([[0, f], [np.conj(f), 0]]))[1]


k0, dq = np.array([3.0, 1.0, 2.0]), np.array([0.02, 0.01, -0.01])
overlap = [np.abs(bands(k0 + s * dq).conj().T @ bands(k0)) for s in (1.0, 0.5)]
assert abs(overlap[0][0, 1] / overlap[1][0, 1] - 2) < 0.04
assert abs(overlap[0][0, 0] - 1) < 1e-3

# ---------- acoustic coupling: terms of order q ----------
axes = {"[100]": np.array([1.0, 0, 0]), "[111]": np.ones(3) / np.sqrt(3)}
oct_strain, quad_strain = {}, {}
for name, n in axes.items():
    def rigid(q):
        return sum(macro_coupling(sg, ax, q * n[None, :])[0] * n[ax]
                   for sg in signs for ax in range(3))
    assert abs(rigid(0.04) / rigid(0.02) - 2) < 0.01
    oct_strain[name] = rigid(0.02).imag / 0.02
    fourth = np.sum((bonds @ n)**4)
    formula = -2 * K * (beta * d**3 / 16 * fourth - ion * d**2 / 24)
    assert abs(oct_strain[name] / formula - 1) < 0.005
    inner = zeta * a / 4 * 2 * off_axis(n)           # relative shift per unit strain
    quad_strain[name] = sum(
        sg * macro_coupling(sg, ax, small * n[None, :])[0].real * inner[ax] / 2
        for sg in signs for ax in range(3))
    formula = 2 * K * Qd * zeta * a / 4 * np.sum(off_axis(n)**2)
    assert abs(quad_strain[name] - formula) < 1e-3
# internal shift with parameter 1 keeps every bond length under pure shear
shear = np.array([[0, 1, 2], [1, 0, 3], [2, 3, 0]]) * 1e-3
shift = -a / 4 * 2 * np.array([shear[1, 2], shear[2, 0], shear[0, 1]])
assert max(abs(b @ (shear @ b * d + shift)) for b in bonds) < 1e-12

# ---------- thermal wavevectors ----------
kT = sc.k * T / sc.e
E_start = 1.5 * kT


def wavenumber(E, m):
    return np.sqrt(2 * m * sc.m_e * E * sc.e) / sc.hbar * 1e-9


k_in, k_out = wavenumber(E_start, mass), wavenumber(E_start + phonon, mass)
q_th = np.hypot(k_in, k_out)
q_max = k_in + k_out
step8 = np.linalg.norm(recip[0]) / 8
assert q_max < step8

# ---------- full couplings with a four-lobe band orbital ----------
Gs = np.array(list(itertools.product(range(-3, 4), repeat=3))) @ recip


def couplings(q):
    """Full and long-range couplings, arrays (q point, atom, axis), eV/nm."""
    Q = q[:, None, :] + Gs[None, :, :]
    Q2 = np.sum(Q**2, axis=-1)
    safe = np.where(Q2 > 1e-12, Q2, np.inf)
    form = sum(np.exp(1j * (Q @ (b * d / 2))) for b in bonds) / 4
    form = form * np.exp(-Q2 * lobe_width**2 / 2)
    full = np.zeros((len(q), 2, 3), complex)
    far = np.zeros_like(full)
    for k, sg in enumerate(signs):
        phase = np.exp(-1j * (Q @ tau[k]))
        for ax in range(3):
            full[:, k, ax] = np.sum(macro_coupling(sg, ax, Q) * phase * form, axis=1)
            qq = np.sum((Q @ quad[k, ax]) * Q, axis=-1)
            far[:, k, ax] = np.sum(K / 2 * qq / safe * phase
                                   * np.exp(-Q2 * lr_width**2 / 2), axis=1)
    return full, far


def interpolate(values, grid_q, N, targets):
    """Fourier interpolation with nearest periodic images of each lattice vector."""
    cells = np.array(list(itertools.product(range(N), repeat=3)))
    to_R = np.exp(-1j * (cells @ cell) @ grid_q.T) / N**3
    real_space = to_R @ values.reshape(len(values), -1)
    shifts = N * np.array(list(itertools.product(range(-2, 3), repeat=3)))
    images = (cells[:, None, :] + shifts[None, :, :]) @ cell
    length = np.linalg.norm(images, axis=-1)
    near = length < length.min(axis=1, keepdims=True) + 1e-7
    which, img = np.nonzero(near)
    share = 1.0 / near.sum(axis=1)[which]
    wave = np.exp(1j * targets @ images[which, img].T)
    return (wave @ (real_space[which] * share[:, None])).reshape(-1, 2, 3)


ell = np.sqrt(sc.hbar**2 / (2 * atom_mass * sc.atomic_mass * phonon * sc.e)) * 1e9


def optical_square(g, q):
    """Angular mean of the squared coupling summed over three optical modes, eV^2."""
    ph = np.exp(1j * q @ tau.T)
    mode = (g[:, 0] * ph[:, :1] - g[:, 1] * ph[:, 1:]) / np.sqrt(2) * ell
    return np.sum(weight * np.sum(np.abs(mode)**2, axis=1))


def acoustic_strain(g, q):
    """Longitudinal coupling per unit strain, internal shift included, eV."""
    size = np.linalg.norm(q, axis=1)
    n = q / size[:, None]
    inner = 1j * size[:, None] * zeta * a / 4 * 2 * off_axis(n)
    ph = np.exp(1j * q @ tau.T)
    total = np.sum(g[:, 0] * (n + inner / 2), axis=1) * ph[:, 0]
    total = total + np.sum(g[:, 1] * (n - inner / 2), axis=1) * ph[:, 1]
    return total / (1j * size)


q_warm, q_tiny = q_th * dirs, small * dirs
full_w, far_w = couplings(q_warm)
full_t, far_t = couplings(q_tiny)
square_limit = 2 / 5 * (K * Qd * ell)**2
square_tiny = optical_square(full_t, q_tiny)
square_warm = optical_square(full_w, q_warm)
assert abs(square_tiny / square_limit - 1) < 0.01

table = []
for N in (4, 6, 8):
    frac = np.fft.fftfreq(N)
    grid_q = np.array(list(itertools.product(frac, repeat=3))) @ recip
    full, far = couplings(grid_q)
    # the analytic optical coupling vanishes at q = 0 for this symmetric density
    assert np.abs(full[0, 0] - full[0, 1]).max() < 1e-4 * K * Qd
    plain_w = interpolate(full, grid_q, N, q_warm)
    plain_t = interpolate(full, grid_q, N, q_tiny)
    cured_w = interpolate(full - far, grid_q, N, q_warm) + far_w
    cured_t = interpolate(full - far, grid_q, N, q_tiny) + far_t
    # interpolation must return the grid values themselves
    assert np.allclose(interpolate(full, grid_q, N, grid_q[:5]), full[:5], atol=1e-6)
    row = [optical_square(plain_t, q_tiny) / square_tiny,
           optical_square(cured_t, q_tiny) / square_tiny,
           optical_square(plain_w, q_warm) / square_warm,
           optical_square(cured_w, q_warm) / square_warm]
    assert row[0] < 0.01 and abs(row[1] - 1) < 0.01
    table.append((N, row))
assert abs(row[3] - 1) < 0.1
assert abs(row[2] - 1) > 5 * abs(row[3] - 1)
strain_true = acoustic_strain(full_w, q_warm)
strain_err = [np.sqrt(np.sum(weight * np.abs(acoustic_strain(g, q_warm)
                                             - strain_true)**2))
              for g in (plain_w, cured_w)]

# ---------- intravalley optical absorption rate ----------
E_end = E_start + phonon
hb2_2m = sc.hbar**2 / (2 * mass * sc.m_e * sc.e) * 1e18        # eV nm^2
dos = np.sqrt(E_end) / (4 * np.pi**2 * hb2_2m**1.5)            # per spin, 1/(eV nm^3)
kk = np.linspace(0, 3 * k_out, 20001)
blur = 0.001
line = np.exp(-(hb2_2m * kk**2 - E_end)**2 / (2 * blur**2)) / (blur * np.sqrt(2 * np.pi))
dos_sum = np.sum(kk**2 * line) * (kk[1] - kk[0]) / (2 * np.pi**2)
assert abs(dos_sum / dos - 1) < 0.002
occupation = 1 / np.expm1(phonon / kT)
rate = 2 * np.pi / (sc.hbar / sc.e) * square_limit * volume * dos * occupation
mobility = sc.e / (mass * sc.m_e * rate) * 1e4

# ---------- size of neglected effects ----------
q_debye = np.sqrt(carriers * 1e6 * sc.e**2 / (sc.epsilon_0 * eps * sc.k * T)) * 1e-9
screen = q_th**2 / (q_th**2 + q_debye**2)
q_light = np.hypot(wavenumber(E_start, 0.2), wavenumber(E_end, 0.2))
q_heavy = np.hypot(wavenumber(E_start, 0.9), wavenumber(E_end, 0.9))
mean_quad = 2 * K * Qd * zeta * a / 4 * np.sum(weight * np.sum(off_axis(dirs)**2, axis=1))
assert abs(mean_quad / (2 * K * Qd * zeta * a / 4 / 5) - 1) < 1e-10

print(f"inputs: a {a} nm, eps {eps}, ion {ion} e, beta {beta} e/nm")
print(f"widths: charge {cloud_width}, lobe {lobe_width}, cutoff {lr_width} nm")
print(f"inputs: mass {mass} m_e, phonon {phonon*1e3:.0f} meV, T {T:.0f} K")
print(f"inputs: atom mass {atom_mass} u, zeta {zeta}, Xi_ref {Xi_ref} eV")
print(f"bond length {d:.4f} nm, cell volume {volume:.5f} nm^3")
print(f"largest Born charge component {np.abs(born).max():.1e} e")
print(f"quadrupole Q {quad[0,0,1,2]:.4f} e nm = "
      f"{quad[0,0,1,2]/(sc.physical_constants['Bohr radius'][0]*1e9):.2f} e bohr")
print(f"second atom, same component {quad[1,0,1,2]:.4f} e nm")
print(f"K {K:.3f} eV/nm^2, K*Q {K*Qd:.3f} eV/nm")
for name, n in {**axes, "[011]": np.array([0, 1, 1]) / np.sqrt(2),
                "[01-1]": np.array([0, 1, -1]) / np.sqrt(2)}.items():
    val = macro_coupling(1, 0, small * n[None, :])[0].real
    print(f"atom 1, x displacement, q along {name}: {val:.3f} eV/nm")
print(f"tail at 10 nm: direct {tail10:.4e}, formula {tail_formula:.4e} eV/nm")
print(f"tail ratio 10 nm / 20 nm: {tail10/tail20:.4f}")
print(f"interband overlap at q, q/2: {overlap[0][0,1]:.3e}, {overlap[1][0,1]:.3e}")
print(f"zero-point length {ell:.5f} nm")
print(f"rms optical coupling, q to 0: {np.sqrt(square_limit)*1e3:.2f} meV")
print(f"rms optical coupling, thermal q: {np.sqrt(square_warm)*1e3:.2f} meV")
print(f"start energy {E_start*1e3:.1f} meV, k in {k_in:.3f}, k out {k_out:.3f} 1/nm")
print(f"thermal q: rms {q_th:.3f}, largest {q_max:.3f} 1/nm")
print(f"8x8x8 grid spacing {step8:.3f} 1/nm")
print(f"squared coupling / direct value; tiny q = {small} 1/nm")
for N, r in table:
    print(f"N={N}: tiny q plain {r[0]:.2e}, with Q {r[1]:.5f}")
    print(f"N={N}: thermal q plain {r[2]:.4f}, with Q {r[3]:.4f}")
print(f"phonon occupation {occupation:.4f}")
print(f"intravalley optical absorption rate {rate:.3e} 1/s")
print(f"mobility from this process alone {mobility:.3e} cm2/Vs")
for name in axes:
    print(f"strain potential {name}: quadrupole {quad_strain[name]:.3f}, "
          f"octupole {oct_strain[name]:.3f} eV")
print(f"acoustic rms error, N=8: plain {strain_err[0]:.3f}, with Q {strain_err[1]:.3f} eV")
print(f"mean quadrupole strain potential {mean_quad:.3f} eV")
print(f"same / Xi_ref {mean_quad/Xi_ref:.4f}, rate change about {2*mean_quad/Xi_ref:.3f}")
print(f"carriers {carriers:.0e} cm^-3: Debye q {q_debye:.4f} 1/nm")
print(f"factor left by free-carrier screening at thermal q {screen:.4f}")
print(f"rms q for masses 0.2 and 0.9 m_e: {q_light:.3f}, {q_heavy:.3f} 1/nm")
print("all tests passed")
```

Printed output:

```
inputs: a 0.543 nm, eps 12.0, ion 4.0 e, beta 65.0 e/nm
widths: charge 0.05, lobe 0.1, cutoff 0.1 nm
inputs: mass 0.3 m_e, phonon 60 meV, T 300 K
inputs: atom mass 28.0 u, zeta 0.5, Xi_ref 9.0 eV
bond length 0.2351 nm, cell volume 0.04003 nm^3
largest Born charge component 4.4e-13 e
quadrupole Q 0.6916 e nm = 13.07 e bohr
second atom, same component -0.6916 e nm
K 37.674 eV/nm^2, K*Q 26.054 eV/nm
atom 1, x displacement, q along [100]: -0.000 eV/nm
atom 1, x displacement, q along [111]: 8.685 eV/nm
atom 1, x displacement, q along [011]: 13.027 eV/nm
atom 1, x displacement, q along [01-1]: -13.027 eV/nm
tail at 10 nm: direct -8.3035e-05, formula -8.2986e-05 eV/nm
tail ratio 10 nm / 20 nm: 8.0036
interband overlap at q, q/2: 1.011e-04, 5.055e-05
zero-point length 0.00353 nm
rms optical coupling, q to 0: 58.12 meV
rms optical coupling, thermal q: 57.02 meV
start energy 38.8 meV, k in 0.553, k out 0.882 1/nm
thermal q: rms 1.041, largest 1.434 1/nm
8x8x8 grid spacing 2.505 1/nm
squared coupling / direct value; tiny q = 0.01 1/nm
N=4: tiny q plain 2.89e-07, with Q 1.00000
N=4: thermal q plain 0.0062, with Q 0.9962
N=6: tiny q plain 3.20e-07, with Q 1.00000
N=6: thermal q plain 0.0240, with Q 0.9961
N=8: tiny q plain 3.25e-07, with Q 1.00000
N=8: thermal q plain 0.0714, with Q 0.9966
phonon occupation 0.1089
intravalley optical absorption rate 2.472e+10 1/s
mobility from this process alone 2.372e+05 cm2/Vs
strain potential [100]: quadrupole 0.000, octupole -1.074 eV
strain potential [111]: quadrupole 1.179, octupole -3.432 eV
acoustic rms error, N=8: plain 1.128, with Q 0.577 eV
mean quadrupole strain potential 0.707 eV
same / Xi_ref 0.0786, rate change about 0.157
carriers 1e+17 cm^-3: Debye q 0.0764 1/nm
factor left by free-carrier screening at thermal q 0.9946
rms q for masses 0.2 and 0.9 m_e: 0.850, 1.803 1/nm
all tests passed
```
